# Width of an Edwards-Wilkinson profile after removal of a linear tilt: verification in Python

```python
"""
Result under test: for the stationary one-dimensional Edwards-Wilkinson equation
    dh/dt = nu h'' + eta,  <eta eta'> = 2 D delta(x-x') delta(t-t'),
a window of length l of an infinite profile has mean squared width
    A l/6  about its mean,   A l/15  about its least-squares line,   A = D/nu.
Symbols: h height (or step position), q wavenumber, b fitted slope.
Example: one atomic step on Si(111) near 900 C, A = kT/stiffness.
"""
import numpy as np
import sympy as sp
from scipy import constants, integrate, linalg, special

# ---------- exact integrals of the random-walk covariance min(x, y) ----------
x, y, l = sp.symbols("x y l", positive=True)


def double_integral(weight):
    """Integral of weight(x,y)*min(x,y) over the square, weight symmetric."""
    inner = sp.integrate(sp.expand(weight * x), (x, 0, y))
    return 2 * sp.integrate(sp.expand(inner), (y, 0, l))


raw_exact = sp.simplify(sp.integrate(x, (x, 0, l)) / l
                        - double_integral(sp.Integer(1)) / l**2)
slope_var = sp.simplify(144 / l**6
                        * double_integral((x - l / 2) * (y - l / 2)))
slope_by_parts = 36 / l**6 * sp.integrate(sp.expand(x**2 * (l - x)**2),
                                          (x, 0, l))
tilt_part = sp.simplify(slope_var * l**2 / 12)
detrended_exact = sp.simplify(raw_exact - tilt_part)
assert sp.simplify(slope_var - slope_by_parts) == 0
assert sp.simplify(slope_var - sp.Rational(6, 5) / l) == 0
assert sp.simplify(raw_exact - l / 6) == 0
assert sp.simplify(detrended_exact - l / 15) == 0

# ---------- spectral route ----------
k = np.exp(np.linspace(np.log(1e-8), np.log(1e5), 400001))
j0 = special.spherical_jn(0, k)
j1 = special.spherical_jn(1, k)
small = k < 1e-2  # series avoids cancellation at small argument
window_raw = np.where(small, k**2 / 3 - 2 * k**4 / 45, 1 - j0**2)
window_det = np.where(small, k**4 / 45, 1 - j0**2 - 3 * j1**2)


def spectral_length(length, factor, detrended):
    """Integral dq/(2 pi) of factor(q)/q^2 times the window function."""
    window = window_det if detrended else window_raw
    f = factor(2 * k / length)
    body = np.trapezoid(window * f / k, np.log(k)) if hasattr(
        np, "trapezoid") else np.trapz(window * f / k, np.log(k))
    return length / (2 * np.pi) * (body + f[-1] / k[-1])


spec_raw = spectral_length(1.0, np.ones_like, False)
spec_det = spectral_length(1.0, np.ones_like, True)
assert abs(spec_raw * 6 - 1) < 1e-6
assert abs(spec_det * 15 - 1) < 1e-6

# Growth from a straight start: leading deficits for a = 2 nu t >> l^2
a_test = 100.0
deficit_raw = 6 * spectral_length(1.0, lambda q: np.exp(-a_test * q**2), False)
deficit_det = 15 * spectral_length(1.0, lambda q: np.exp(-a_test * q**2), True)
law_raw = 1 / (4 * np.sqrt(np.pi * a_test))
law_det = 1 / (192 * np.sqrt(np.pi) * a_test**1.5)
assert abs(deficit_raw / law_raw - 1) < 2e-3
assert abs(deficit_det / law_det - 1) < 2e-3


# ---------- Langevin equation on a ring, via its Lyapunov equation ----------
def line_remover(n):
    """Projector that subtracts the least-squares line from n points."""
    basis, _ = np.linalg.qr(np.vander(np.arange(n, dtype=float), 2))
    return np.eye(n) - basis @ basis.T


def mean_remover(n):
    return np.eye(n) - np.ones((n, n)) / n


def mean_square(operator, covariance):
    return np.trace(operator @ covariance @ operator.T) / len(covariance)


D_t, nu_t, pitch, ring, n_w = 0.7, 1.3, 0.5, 160, 60
laplacian = (np.roll(np.eye(ring), 1, 0) + np.roll(np.eye(ring), -1, 0)
             - 2 * np.eye(ring)) / pitch**2
# The extra damping acts on the uniform mode only, which no width contains.
drift = nu_t * laplacian - np.ones((ring, ring)) / ring
cov = linalg.solve_continuous_lyapunov(drift, -2 * D_t / pitch * np.eye(ring))
cov_w = cov[:n_w, :n_w]
unit = D_t * pitch / nu_t
ring_raw = mean_square(mean_remover(n_w), cov_w) / unit
ring_det = mean_square(line_remover(n_w), cov_w) / unit
chord = np.eye(n_w)
position = np.arange(n_w) / (n_w - 1)
chord[:, 0] -= 1 - position
chord[:, -1] -= position
ring_chord = mean_square(mean_remover(n_w) @ chord, cov_w) / unit
pred_raw = (n_w**2 - 1) * (1 / (6 * n_w) - 1 / (12 * ring))
pred_det = (n_w**2 - 4) / (15 * n_w)
pred_chord = (n_w + 1) * (n_w - 2) / (12 * n_w)
assert abs(ring_raw / pred_raw - 1) < 1e-7
assert abs(ring_det / pred_det - 1) < 1e-7
assert abs(ring_chord / pred_chord - 1) < 1e-7

# ---------- actual line fits to random profiles, with an added tilt ----------
rng = np.random.default_rng(7)
n_mc, windows = 200, 20000
site = np.arange(n_mc, dtype=float)
profiles = np.cumsum(rng.standard_normal((n_mc, windows)), axis=0)
w_raw = profiles.var(axis=0)
tilted = profiles + 0.3 * site[:, None]
fit = np.polyfit(site, tilted, 1)
w_det = np.mean((tilted - site[:, None] * fit[0] - fit[1])**2, axis=0)
mc_raw, mc_det = w_raw.mean() / n_mc, w_det.mean() / n_mc
# Sampling error of the means is below 0.7 percent.
assert abs(mc_raw * 6 - 1) < 0.03
assert abs(mc_det * 15 - 1) < 0.03


def relative_spread(operator):
    """Standard deviation over mean of a Gaussian quadratic form."""
    walk = np.minimum.outer(site + 1, site + 1)
    kernel = operator @ walk @ operator
    return np.sqrt(2 * np.sum(kernel**2)) / np.trace(kernel)


spread_raw = relative_spread(mean_remover(n_mc))
spread_det = relative_spread(line_remover(n_mc))
# The sample standard deviation of a skewed quantity converges slowly.
assert abs(w_raw.std() / w_raw.mean() / spread_raw - 1) < 0.08
assert abs(w_det.std() / w_det.mean() / spread_det - 1) < 0.08

# ---------- worked example: a step on Si(111), rough typical values ----------
temperature = 1173.0      # K
stiffness = 0.3           # eV/nm
mobility = 5.0e4          # nm^3/s
repulsion = 0.04          # eV nm, energy per length = repulsion/distance^2
length = 2000.0           # nm
terrace = 500.0           # nm
hold = 60.0               # s
frame = 1 / 30            # s
resolution = 10.0         # nm
kT = constants.k * temperature / constants.e
A = kT / stiffness
nu = mobility / A
W_raw = A * float(raw_exact.subs(l, 1)) * length
W_det = A * float(detrended_exact.subs(l, 1)) * length
tilt_ms = A * float(slope_var.subs(l, 1)) / length
relax = length**2 / (4 * np.pi**2 * nu)
line = np.tan(np.radians(1.0)) * np.linspace(0, length, 20001)
misalignment = line.var()


def frame_factor(z):
    """Variance left after averaging a mode over a frame, z = nu q^2 T."""
    return np.where(z < 1e-3, 1 - z / 3, 2 * (z + np.expm1(-z)) / z**2)


for z in (0.5, 3.0):
    direct = 2 * integrate.dblquad(lambda u, v: np.exp(-z * (v - u)),
                                   0, 1, 0, lambda v: v)[0]
    assert abs(direct - frame_factor(z)) < 1e-8

# Confinement: non-crossing (ground state between fixed neighbours) and
# elastic repulsion, each turned into a harmonic restoring constant.
box_var = integrate.quad(
    lambda u: u**2 * np.cos(np.pi * u / (2 * terrace))**2 / terrace,
    -terrace, terrace)[0]
xi_wall = 2 * box_var / A
xi_try = 3.0
harmonic_var = integrate.quad(lambda q: 1 / (q**2 + xi_try**-2) / np.pi,
                              0, np.inf)[0]
assert abs(harmonic_var - xi_try / 2) < 1e-7


def repulsion_energy(u):
    return repulsion * ((terrace + u)**-2 + (terrace - u)**-2)


du = terrace / 100
curvature = (repulsion_energy(du) - 2 * repulsion_energy(0)
             + repulsion_energy(-du)) / du**2
assert abs(curvature * terrace**4 / (12 * repulsion) - 1) < 1e-2
xi_elastic = np.sqrt(stiffness / curvature)
xi = (xi_wall**-2 + xi_elastic**-2)**-0.5

effects = {
    "frame time": lambda q: 1 - frame_factor(nu * q**2 * frame),
    "resolution": lambda q: 1 - np.sinc(q * resolution / (2 * np.pi))**2,
    "hold time": lambda q: np.exp(-2 * nu * hold * q**2),
    "confinement": lambda q: 1 / (1 + (q * xi)**2),
}
loss = {name: [A * spectral_length(length, f, d) / w
               for d, w in ((False, W_raw), (True, W_det))]
        for name, f in effects.items()}
assert max(loss, key=lambda name: loss[name][1]) == "frame time"
tension_shift = (1 + tilt_ms)**1.5 - 1
assert tension_shift < loss["frame time"][1]

print("TESTS (widths in units of A l unless stated)")
print("symbolic, about mean / line:", raw_exact / l, "/", detrended_exact / l)
print("symbolic, tilt part:", tilt_part / l)
print(f"spectral quadrature: {spec_raw:.6f} / {spec_det:.6f}")
print(f"fits to random profiles: {mc_raw:.4f} / {mc_det:.4f}")
print(f"ring of {ring} sites, window of {n_w} sites, units A*spacing:")
print(f"  about mean: {ring_raw:.5f}, formula {pred_raw:.5f}")
print(f"  about fitted line: {ring_det:.5f}, formula {pred_det:.5f}")
print(f"  chord removed, about mean: {ring_chord:.5f}, formula {pred_chord:.5f}")
print(f"straight start, 2 nu t = {a_test:.0f} l^2, relative deficits:")
print(f"  about mean: {deficit_raw:.4e}, law {law_raw:.4e}")
print(f"  about line: {deficit_det:.4e}, law {law_det:.4e}")
print("EXAMPLE: step on Si(111), rough typical values")
print(f"temperature: {temperature:.0f} K, kT = {kT:.4f} eV")
print(f"stiffness: {stiffness:.2f} eV/nm")
print(f"mobility Gamma = D: {mobility:.1e} nm^3/s")
print(f"step repulsion: {repulsion:.2f} eV nm")
print(f"window: {length:.0f} nm, terrace: {terrace:.0f} nm")
print(f"hold: {hold:.0f} s, frame: {1e3 * frame:.1f} ms")
print(f"resolution along step: {resolution:.0f} nm")
print(f"A = D/nu: {A:.4f} nm")
print(f"nu: {nu:.3e} nm^2/s")
print(f"relaxation time at wavelength l: {relax:.3f} s")
print(f"mean squared width about mean: {W_raw:.1f} nm^2")
print(f"mean squared width about line: {W_det:.1f} nm^2")
print(f"tilt part: {W_raw - W_det:.1f} nm^2")
print(f"root mean square: {W_raw**0.5:.2f} nm / {W_det**0.5:.2f} nm")
print(f"rms fitted slope: {tilt_ms**0.5:.5f}"
      f" = {np.degrees(np.arctan(tilt_ms**0.5)):.2f} degrees")
print(f"1 degree misalignment adds: {misalignment:.1f} nm^2 to raw width")
print(f"window-to-window relative spread: {spread_raw:.3f}"
      f" / {spread_det:.3f}")
print(f"windows for 5 % standard error: {np.ceil((spread_raw / 0.05)**2):.0f}"
      f" / {np.ceil((spread_det / 0.05)**2):.0f}")
print("NEGLECTED EFFECTS: loss of squared width, about mean / line")
for name, (r, d) in loss.items():
    print(f"  {name}: {100 * r:.3g} % / {100 * d:.3g} %")
print(f"width about line after frame blur:"
      f" {W_det * (1 - loss['frame time'][1]):.1f} nm^2")
print(f"confinement length, restoring constants added: {xi:.3g} nm")
print(f"  from non-crossing {xi_wall:.3g} nm, repulsion {xi_elastic:.3g} nm")
print(f"isotropic tension, fitted tilt only: {100 * tension_shift:.3f} % gain")
print("success")
```

Running it gives:

```
TESTS (widths in units of A l unless stated)
symbolic, about mean / line: 1/6 / 1/15
symbolic, tilt part: 1/10
spectral quadrature: 0.166667 / 0.066667
fits to random profiles: 0.1671 / 0.0673
ring of 160 sites, window of 60 sites, units A*spacing:
  about mean: 8.12274, formula 8.12274
  about fitted line: 3.99556, formula 3.99556
  chord removed, about mean: 4.91389, formula 4.91389
straight start, 2 nu t = 100 l^2, relative deficits:
  about mean: 1.4102e-02, law 1.4105e-02
  about line: 2.9372e-06, law 2.9385e-06
EXAMPLE: step on Si(111), rough typical values
temperature: 1173 K, kT = 0.1011 eV
stiffness: 0.30 eV/nm
mobility Gamma = D: 5.0e+04 nm^3/s
step repulsion: 0.04 eV nm
window: 2000 nm, terrace: 500 nm
hold: 60 s, frame: 33.3 ms
resolution along step: 10 nm
A = D/nu: 0.3369 nm
nu: 1.484e+05 nm^2/s
relaxation time at wavelength l: 0.683 s
mean squared width about mean: 112.3 nm^2
mean squared width about line: 44.9 nm^2
tilt part: 67.4 nm^2
root mean square: 10.60 nm / 6.70 nm
rms fitted slope: 0.01422 = 0.81 degrees
1 degree misalignment adds: 101.6 nm^2 to raw width
window-to-window relative spread: 0.894 / 0.627
windows for 5 % standard error: 321 / 158
NEGLECTED EFFECTS: loss of squared width, about mean / line
  frame time: 6.11 % / 14.7 %
  resolution: 0.499 % / 1.24 %
  hold time: 6.66 % / 0.031 %
  confinement: 0.36 % / 0.000742 %
width about line after frame blur: 38.3 nm^2
confinement length, restoring constants added: 1.38e+05 nm
  from non-crossing 1.94e+05 nm, repulsion 1.98e+05 nm
isotropic tension, fitted tilt only: 0.030 % gain
success
```
